# Optical and static permittivity of an insulator with one polar mode: test program

```python
"""
Result under test, for an insulator with ONE polar lattice mode:
    1/eps_inf - 1/eps_s = S / (eps_inf**2 * w_L**2)
eps_inf : relative permittivity above the lattice mode, below the gap
eps_s   : static relative permittivity
S       : mode strength q^2/(eps0 mu V), a squared frequency
w_T,w_L : transverse frequency (pole of eps), longitudinal (zero of eps)
q, mu, V: Born charge, reduced mass, cell volume
Frequencies are held as quanta hbar*w in meV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar, newton


def permittivity(w, eps_inf, modes, gamma=0.0):
    """modes: list of (transverse quantum, strength)"""
    total = eps_inf
    for w_t, strength in modes:
        damping = 1j * gamma * w if gamma else 0.0
        total = total + strength / (w_t**2 - w**2 - damping)
    return total


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- symbolic solution of the two material laws -------------------------
mu_, q_, V_, e0_, ei_, wt_, D_ = sp.symbols("mu q V e0 ei wt D", positive=True)
W_ = sp.symbols("W")  # squared frequency
laws = sp.Matrix([[mu_ * (wt_**2 - W_), -q_], [q_ / V_, e0_ * ei_]])
WL_ = sp.solve(laws.det(), W_)[0]  # free motion at D = 0
static = laws.subs(W_, 0).LUsolve(sp.Matrix([0, D_]))
inverse_static = e0_ * static[1] / D_
S_ = q_**2 / (e0_ * mu_ * V_)
assert sp.simplify(1 / ei_ - inverse_static - S_ / (ei_**2 * WL_)) == 0

# ---- random scan: both ends and the zero read off eps(w) itself ---------
rng = np.random.default_rng(1)
for _ in range(30):
    ei, wt, s = rng.uniform(1.5, 7), rng.uniform(10, 80), rng.uniform(500, 3e4)
    f = lambda w: permittivity(w, ei, [(wt, s)])
    zero = brentq(f, wt * (1 + 1e-6), 2000, xtol=1e-11)
    optical = f(1e7)
    assert close(1 / optical - 1 / f(0.0), s / (optical**2 * zero**2), 1e-7)

# ---- example: rough values in the regime of magnesium oxide -------------
eps_inf, w_T, born, a_nm = 3.0, 50.0, 2.0, 0.42
m_mg, m_o = 24.305, 15.999
gamma = 3.0
film_nm, field_static = 5.0, 1.0  # nm, MV/cm
hbar_mev_fs = C.hbar / C.e * 1e18
q = born * C.e
mu = m_mg * m_o / (m_mg + m_o) * C.atomic_mass
V = (a_nm * 1e-9)**3 / 4
S_si = q**2 / (C.epsilon_0 * mu * V)
S = S_si * (hbar_mev_fs * 1e-15)**2
mode = [(w_T, S)]
eps = lambda w: permittivity(w, eps_inf, mode)
eps_s = eps(0.0)
w_L = brentq(eps, w_T * 1.0001, 1000, xtol=1e-11)
lhs = 1 / eps_inf - 1 / eps_s
rhs = S / (eps_inf**2 * w_L**2)
assert close(lhs, rhs, 1e-9)
assert close(w_L**2, w_T**2 + S / eps_inf, 1e-9)
assert close(eps_s * w_T**2, eps_inf * w_L**2, 1e-9)
wrong_wT = S / (eps_inf**2 * w_T**2)
wrong_step = (S / w_T**2) / (eps_inf**2 * w_L**2)  # meV^-2, not a number
assert not close(wrong_wT, lhs, 0.5)

# ---- two moving ions, spring plus longitudinal field --------------------
wT_fs = w_T / hbar_mev_fs
spring = mu / C.atomic_mass * wT_fs**2
coulomb = q**2 / (C.epsilon_0 * eps_inf * V) / C.atomic_mass * 1e-30
pair = np.array([[1.0, -1.0], [-1.0, 1.0]])
squared = eigh((spring + coulomb) * pair, np.diag([m_mg, m_o]),
               eigvals_only=True)
assert close(np.sqrt(squared[1]) * hbar_mev_fs, w_L, 1e-8)

# ---- time integration at given D(t); y: ionic part of D and its rate ----
S_fs, g_fs = S / hbar_mev_fs**2, gamma / hbar_mev_fs


def move(t, y, damping, drive):
    field = (drive(t) - y[0]) / eps_inf  # eps0 E / D_final
    return [y[1], -wT_fs**2 * y[0] - damping * y[1] + S_fs * field]


def turning(t, y, damping, drive):
    return y[1]


turning.direction = -1
step = lambda t: 1.0
opts = dict(method="DOP853", rtol=1e-9, atol=1e-12)
free = solve_ivp(move, (0, 600), [0, 0], args=(0.0, step),
                 events=turning, **opts)
period = np.mean(np.diff(free.t_events[0]))
assert close(2 * np.pi * hbar_mev_fs / period, w_L, 1e-5)
damped = solve_ivp(move, (0, 6000), [0, 0], args=(g_fs, step),
                   events=turning, **opts)
settled = (1 - damped.y[0, -1]) / eps_inf
assert close(1 / eps_inf - settled, rhs, 1e-5)
overshoot = (1 - damped.y_events[0][0][0]) / eps_inf
ramp_fs = 1e4
ramp = lambda t: t / ramp_fs
slow = solve_ivp(move, (0, ramp_fs), [0, 0], args=(g_fs, ramp),
                 t_eval=np.linspace(0, ramp_fs, 20001), **opts)
ramp_dev = np.max(np.abs((ramp(slow.t) - slow.y[0]) / eps_inf
                         - ramp(slow.t) / eps_s)) * eps_s * field_static
assert ramp_dev < 0.01 * field_static

# ---- damping: loss integral and complex zero ----------------------------
eps_d = lambda w: permittivity(w, eps_inf, mode, gamma)
loss = lambda w: (-1 / eps_d(w)).imag
part = quad(lambda w: loss(w) / w, 0, 500, points=[w_L], limit=400)[0]
tail = quad(lambda w: loss(w) / w, 500, np.inf)[0]
loss_sum = 2 / np.pi * (part + tail)
assert close(loss_sum, rhs, 1e-6)
complex_zero = newton(eps_d, w_L - 1j, x1=w_L + 0.5 - 1j, tol=1e-11)
assert abs(complex_zero.imag) > 1 and close(abs(complex_zero), w_L, 1e-8)

# ---- fields, displacement and energy at fixed D -------------------------
E_si = field_static * 1e8
D = C.epsilon_0 * eps_s * E_si
field_fast = D / (C.epsilon_0 * eps_inf) / 1e8
field_over = overshoot * D / C.epsilon_0 / 1e8
wT_si = wT_fs * 1e15


def cell_energy(u_pm):  # meV per formula unit
    u = u_pm * 1e-12
    elastic = 0.5 * mu * wT_si**2 * u**2
    electric = V * (D - q * u / V)**2 / (2 * C.epsilon_0 * eps_inf)
    return (elastic + electric) / C.e * 1e3


best = minimize_scalar(cell_energy, bracket=(0.0, 1.0), tol=1e-10)
u_pm, released = best.x, cell_energy(0.0) - best.fun
assert close(u_pm, q * E_si / (mu * wT_si**2) * 1e12, 1e-5)
formula_energy = V * D**2 / (2 * C.epsilon_0) * rhs / C.e * 1e3
assert close(released, formula_energy, 1e-7)

# ---- several modes: round model parameters ------------------------------
ei2, two = 5.0, [(30.0, 12 * 30.0**2), (50.0, 4 * 50.0**2)]
eps2 = lambda w: permittivity(w, ei2, two)
zeros = [brentq(eps2, 30.001, 49.999), brentq(eps2, 50.001, 1000)]
h = 1e-3
R = [2 * z / ((eps2(z + h) - eps2(z - h)) / (2 * h)) for z in zeros]
true2 = 1 / ei2 - 1 / eps2(0.0)
total_S = sum(s for _, s in two)
assert close(sum(r / z**2 for r, z in zip(R, zeros)), true2, 1e-6)
assert close(sum(R), total_S / ei2**2, 1e-6)
naive2 = total_S / (ei2**2 * zeros[1]**2)
assert min(R) > 0 and naive2 < true2

# ---- neglected effects, rough inputs ------------------------------------
percent = lambda new, old: 100 * (new / old - 1)
w_sh, d_sh = 80.0, 0.05  # two-phonon shoulder: quantum, permittivity step
eps_sh = lambda w: permittivity(w, eps_inf, mode + [(w_sh, d_sh * w_sh**2)])
zero_sh = brentq(eps_sh, w_sh + 1e-3, 1000)
err_sh = percent(S / (eps_inf * zero_sh)**2, 1 / eps_inf - 1 / eps_sh(0.0))
w_el = 1e4  # electronic oscillator, meV
eps_el = lambda w: (permittivity(w, 1.0, mode)
                    + (eps_inf - 1) / (1 - (w / w_el)**2))
zero_el = brentq(eps_el, w_T * 1.0001, 1000, xtol=1e-11)
err_el = percent(S / (eps_inf * zero_el)**2, lhs)
peak = minimize_scalar(lambda w: -loss(w), bounds=(w_L - 5, w_L + 5),
                       method="bounded", options={"xatol": 1e-8}).x
err_peak = percent(S / (eps_inf * peak)**2, lhs)
soft = 1.0  # meV, softening of the transverse quantum on warming
eps_hot = permittivity(0.0, eps_inf, [(w_T - soft, S)])
change_hot = percent(1 / eps_inf - 1 / eps_hot, lhs)
assert abs(err_sh) > max(abs(err_el), abs(err_peak), abs(change_hot))
quartic, bond_pm = 10.0, a_nm * 500
u_anh = brentq(lambda u: u * (1 + 2 * quartic * (u / bond_pm)**2) - u_pm,
               0, 2 * u_pm, xtol=1e-14)
change_anh = percent(u_anh, u_pm)
breakdown = 8.0  # MV/cm
barrier, mass, attempts = 3.0, 0.4, 1e15  # eV, m_e, 1/s


def kappa(x_nm):  # decay constant, 1/nm
    height = barrier - field_fast * 0.1 * x_nm
    return np.sqrt(2 * mass * C.m_e * height * C.e) / C.hbar * 1e-9


assert barrier > field_fast * 0.1 * film_nm
transmission = np.exp(-2 * quad(kappa, 0, film_nm)[0])
settle_fs = 2 / g_fs
leaked = transmission * attempts * settle_fs * 1e-15
assert leaked < 1e-6 and field_fast < breakdown

# ---- printed numbers ----------------------------------------------------
print("MgO-like film, rough inputs")
print(f"optical permittivity: {eps_inf:.1f}")
print(f"transverse quantum: {w_T:.1f} meV")
print(f"Born charge: {born:.1f} e")
print(f"lattice constant: {a_nm:.2f} nm")
print(f"cell volume: {V * 1e27:.5f} nm^3")
print(f"reduced mass: {mu / C.atomic_mass:.3f} u")
print(f"damping quantum: {gamma:.1f} meV")
print("Mode and identity")
print(f"mode strength S: {S:.1f} meV^2")
print(f"square root of S: {np.sqrt(S):.2f} meV")
print(f"static permittivity: {eps_s:.3f}")
print(f"longitudinal quantum: {w_L:.3f} meV")
print(f"longitudinal frequency: {w_L / hbar_mev_fs * 1e3:.2f} rad/ps")
print(f"left side: {lhs:.6f}")
print(f"right side: {rhs:.6f}")
print(f"from time integration: {1 / eps_inf - settled:.6f}")
print(f"from loss integral: {loss_sum:.6f}")
print(f"wrong, w_T for w_L: {wrong_wT:.4f}")
print(f"wrong, step for S: {wrong_step:.3e} meV^-2")
print("Film at fixed D")
print(f"thickness: {film_nm:.1f} nm")
print(f"settled field: {field_static:.2f} MV/cm")
print(f"D: {D * 100:.4f} uC/cm2")
print(f"field before ions move: {field_fast:.3f} MV/cm")
print(f"field at first overshoot: {field_over:.3f} MV/cm")
print(f"voltage before ions move: {field_fast * film_nm * 0.1:.3f} V")
print(f"settled voltage: {field_static * film_nm * 0.1:.3f} V")
print(f"longitudinal period: {period:.2f} fs")
print(f"amplitude decay time: {settle_fs:.0f} fs")
print(f"ionic displacement: {u_pm:.4f} pm")
print(f"energy released per MgO: {released:.4f} meV")
print(f"largest lag, {ramp_fs / 1e3:.0f} ps ramp: {ramp_dev:.5f} MV/cm")
print("Two-mode model: eps_inf 5; 30, 50 meV; steps 12, 4")
print(f"longitudinal quanta: {zeros[0]:.2f}, {zeros[1]:.2f} meV")
print(f"true difference: {true2:.5f}")
print(f"one-mode formula, total S, top w_L^2: {naive2:.5f}")
print(f"error of that: {percent(naive2, true2):.2f} %")
print("Neglected effects, rough inputs")
print(f"shoulder: {w_sh:.0f} meV, step {d_sh:.2f}")
print(f"zero with shoulder: {zero_sh:.2f} meV")
print(f"identity error, undamped shoulder, main-mode S: {err_sh:.2f} %")
print(f"electronic oscillator: {w_el / 1e3:.0f} eV")
print(f"identity error, dispersion: {err_el:.4f} %")
print(f"identity error, loss peak: {err_peak:.4f} %")
print(f"softening on warming: {soft:.1f} meV")
print(f"static permittivity, softened: {eps_hot:.3f}")
print(f"change of left side at fixed S and eps_inf: {change_hot:.2f} %")
print(f"quartic coefficient: {quartic:.0f}; bond {bond_pm:.0f} pm")
print(f"classical displacement change, quartic, fixed E: {change_anh:.4f} %")
print(f"breakdown field: {breakdown:.0f} MV/cm")
print(f"fast field / breakdown: {field_fast / breakdown:.3f}")
print(f"barrier {barrier:.1f} eV, tunnel mass {mass:.1f} m_e")
print(f"tunnel transmission, fast field: {transmission:.1e}")
print(f"attempt rate: {attempts:.0e} 1/s")
print(f"charge fraction lost in decay time: {leaked:.1e}")
print("all tests passed")
```

Output:

```
MgO-like film, rough inputs
optical permittivity: 3.0
transverse quantum: 50.0 meV
Born charge: 2.0 e
lattice constant: 0.42 nm
cell volume: 0.01852 nm^3
reduced mass: 9.648 u
damping quantum: 3.0 meV
Mode and identity
mode strength S: 16931.1 meV^2
square root of S: 130.12 meV
static permittivity: 9.772
longitudinal quantum: 90.243 meV
longitudinal frequency: 137.10 rad/ps
left side: 0.231005
right side: 0.231005
from time integration: 0.231005
from loss integral: 0.231005
wrong, w_T for w_L: 0.7525
wrong, step for S: 9.240e-05 meV^-2
Film at fixed D
thickness: 5.0 nm
settled field: 1.00 MV/cm
D: 0.8653 uC/cm2
field before ions move: 3.257 MV/cm
field at first overshoot: -1.143 MV/cm
voltage before ions move: 1.629 V
settled voltage: 0.500 V
longitudinal period: 45.83 fs
amplitude decay time: 439 fs
ionic displacement: 0.3466 pm
energy released per MgO: 0.1129 meV
largest lag, 10 ps ramp: 0.00166 MV/cm
Two-mode model: eps_inf 5; 30, 50 meV; steps 12, 4
longitudinal quanta: 39.75, 77.33 meV
true difference: 0.15238
one-mode formula, total S, top w_L^2: 0.13914
error of that: -8.69 %
Neglected effects, rough inputs
shoulder: 80 meV, step 0.05
zero with shoulder: 91.94 meV
identity error, undamped shoulder, main-mode S: -3.88 %
electronic oscillator: 10 eV
identity error, dispersion: 0.0038 %
identity error, loss peak: 0.0276 %
softening on warming: 1.0 meV
static permittivity, softened: 10.052
change of left side at fixed S and eps_inf: 1.23 %
quartic coefficient: 10; bond 210 pm
classical displacement change, quartic, fixed E: -0.0054 %
breakdown field: 8 MV/cm
fast field / breakdown: 0.407
barrier 3.0 eV, tunnel mass 0.4 m_e
tunnel transmission, fast field: 2.1e-21
attempt rate: 1e+15 1/s
charge fraction lost in decay time: 9.2e-19
all tests passed
```
